# Normal Permittivity of a Laminate with Two Equal Oxide Layers: verification in Python

```python
"""Effective permittivity of a stack of flat dielectric layers.

Result under test, for a field along the layer normal:
    eps_normal = L / sum(d_i / eps_i),
which for two equal layers is 2*eps1*eps2/(eps1+eps2).
For a field in the layer plane: eps_plane = sum(eps_i*d_i) / L.
d_i: layer thickness, eps_i: relative permittivity, L: total thickness.
Algebra is in atomic units (4*pi*eps0 = 1); output is in eV and angstrom.
The positive plate is at z = 0, beside the first layer.
"""
import numpy as np
from scipy import constants as const

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = const.physical_constants["atomic unit of length"][0] * 1e10


def normal_formula(eps, thickness):
    return np.sum(thickness) / np.sum(thickness / eps)


def solve_charge_sheets(eps, thickness, voltage):
    """Fields from Coulomb sheets; continuity of D is not imposed.

    Unknowns are the layer polarizations and the free plate charge.
    A sheet of charge q per area gives a field 2*pi*q away from itself.
    """
    n = len(eps)
    sheet_from_unknown = np.zeros((n + 1, n + 1))
    for i in range(n):
        sheet_from_unknown[i, i] -= 1.0       # bound charge, left face
        sheet_from_unknown[i + 1, i] += 1.0   # bound charge, right face
    sheet_from_unknown[0, n] += 1.0           # positive plate
    sheet_from_unknown[n, n] -= 1.0           # negative plate
    field_from_sheet = np.array(
        [[2 * np.pi if k <= i else -2 * np.pi for k in range(n + 1)]
         for i in range(n)])
    field_from_unknown = field_from_sheet @ sheet_from_unknown
    matrix = np.zeros((n + 1, n + 1))
    matrix[:n, :n] = np.eye(n)
    susceptibility = (eps - 1) / (4 * np.pi)
    matrix[:n] -= susceptibility[:, None] * field_from_unknown
    matrix[n] = thickness @ field_from_unknown
    rhs = np.zeros(n + 1)
    rhs[n] = voltage
    unknown = np.linalg.solve(matrix, rhs)
    return (unknown[n], field_from_unknown @ unknown,
            sheet_from_unknown @ unknown)


def permittivity_from_sheets(eps, thickness):
    charge, _, _ = solve_charge_sheets(eps, thickness, 1.0)
    return 4 * np.pi * charge * np.sum(thickness)


def grid_energies(cell_eps, axis):
    """Integral of eps*|grad phi|^2 on a unit square, unit potential drop.

    Returns the minimum and the value for a uniform trial field.
    Bilinear square elements; no flux through the two free sides.
    """
    n = cell_eps.shape[0]
    element = np.array([[4, -1, -2, -1], [-1, 4, -1, -2],
                        [-2, -1, 4, -1], [-1, -2, -1, 4]]) / 6.0
    index = np.arange((n + 1) ** 2).reshape(n + 1, n + 1)
    stiffness = np.zeros(((n + 1) ** 2, (n + 1) ** 2))
    for i in range(n):
        for j in range(n):
            nodes = [index[i, j], index[i + 1, j],
                     index[i + 1, j + 1], index[i, j + 1]]
            stiffness[np.ix_(nodes, nodes)] += cell_eps[i, j] * element
    position = np.indices((n + 1, n + 1))[axis].ravel()
    ramp = 1.0 - position / n
    fixed = (position == 0) | (position == n)
    free = ~fixed
    potential = ramp.copy()
    potential[free] = np.linalg.solve(
        stiffness[np.ix_(free, free)],
        -stiffness[np.ix_(free, fixed)] @ ramp[fixed])
    return potential @ stiffness @ potential, ramp @ stiffness @ ramp


# Chosen model parameters
eps = np.array([9.0, 25.0])
thick_ang = np.array([50.0, 50.0])
drop_ev = 1.0
thick = thick_ang / BOHR_ANG
voltage = drop_ev / HARTREE_EV
length = thick.sum()

eps_normal = 2 * eps[0] * eps[1] / eps.sum()
eps_plane = np.sum(eps * thick) / length

# Coulomb-sheet solution against the derived formulas
plate, fields, sheets = solve_charge_sheets(eps, thick, voltage)
eps_sheets = 4 * np.pi * plate * length / voltage
assert abs(eps_sheets - eps_normal) < 1e-9
inverse_sum = np.sum(thick / eps)
assert np.allclose(fields, voltage / (eps * inverse_sum), rtol=1e-10)
bound_formula = voltage * (1 / eps[1] - 1 / eps[0]) / (
    4 * np.pi * inverse_sum)
assert np.isclose(sheets[1], bound_formula, rtol=1e-9, atol=0)

# Unequal layers, changed order, and repeated thin bilayers
other_eps = np.array([3.0, 18.0, 7.0, 40.0])
other_thick = np.array([2.0, 5.0, 1.0, 9.0])
other_value = permittivity_from_sheets(other_eps, other_thick)
assert abs(other_value - normal_formula(other_eps, other_thick)) < 1e-9
order = [2, 0, 3, 1]
assert abs(permittivity_from_sheets(other_eps[order], other_thick[order])
           - other_value) < 1e-9
repeats = 10
eps_repeated = permittivity_from_sheets(
    np.tile(eps, repeats), np.tile(thick / repeats, repeats))
assert abs(eps_repeated - eps_normal) < 1e-8

# Energy minimization on a two-dimensional grid, both field directions
cells = 16
cell_eps = np.full((cells, cells), eps[0])
cell_eps[cells // 2:, :] = eps[1]
grid_normal, trial_normal = grid_energies(cell_eps, axis=0)
grid_plane, _ = grid_energies(cell_eps, axis=1)
assert abs(grid_normal - eps_normal) < 1e-9
assert abs(grid_plane - eps_plane) < 1e-9
assert abs(trial_normal - eps_plane) < 1e-9
assert trial_normal > grid_normal

# Overestimate made by the arithmetic mean
ratio_formula = eps.sum() ** 2 / (4 * eps[0] * eps[1])
assert abs(trial_normal / eps_sheets - ratio_formula) < 1e-9

# Conversion to output units
field_ev_ang = fields * HARTREE_EV / BOHR_ANG
drops_ev = field_ev_ang * thick_ang
plate_ang = plate / BOHR_ANG ** 2
bound_ang = sheets[1] / BOHR_ANG ** 2
wrong_plate_ang = plate_ang * trial_normal / eps_sheets
micro_c_cm2 = const.e * 1e6 / (1e-8) ** 2
energy_unit = HARTREE_EV / BOHR_ANG ** 2
energy_scale = voltage ** 2 / (8 * np.pi * length) * energy_unit
energy_true = grid_normal * energy_scale
energy_trial = trial_normal * energy_scale
assert np.isclose(energy_true, plate_ang * drop_ev / 2, rtol=1e-9, atol=0)
assert np.isclose(drops_ev.sum(), drop_ev, rtol=1e-10)

print(f"Relative permittivity, layer 1: {eps[0]:.0f} (no unit)")
print(f"Relative permittivity, layer 2: {eps[1]:.0f} (no unit)")
print(f"Thickness of each layer: {thick_ang[0]:.0f} angstrom")
print(f"Total thickness: {thick_ang.sum():.0f} angstrom")
print(f"Total drop for a unit charge: {drop_ev:.3f} eV")
print(f"Normal permittivity, formula: {eps_normal:.4f} (no unit)")
print(f"Normal permittivity, charge sheets: {eps_sheets:.4f} (no unit)")
print(f"Normal permittivity, energy grid: {grid_normal:.4f} (no unit)")
print(f"Number of bilayers in repeated stack: {repeats} (no unit)")
print(f"Normal permittivity, repeated stack: {eps_repeated:.4f} (no unit)")
print(f"In-plane permittivity, energy grid: {grid_plane:.4f} (no unit)")
print(f"Uniform-field trial, normal: {trial_normal:.4f} (no unit)")
print(f"Mean field: {drop_ev / thick_ang.sum():.6f} eV/angstrom")
print(f"Field in layer 1: {field_ev_ang[0]:.6f} eV/angstrom")
print(f"Field in layer 2: {field_ev_ang[1]:.6f} eV/angstrom")
print(f"Drop across layer 1: {drops_ev[0]:.4f} eV")
print(f"Drop across layer 2: {drops_ev[1]:.4f} eV")
print(f"Plate charge: {plate_ang:.4e} e/angstrom^2")
print(f"Plate charge, converted: {plate_ang * micro_c_cm2:.4f} microC/cm^2")
print(f"Plate charge if 17 were used: {wrong_plate_ang:.4e} e/angstrom^2")
print(f"Interface bound charge: {bound_ang:.4e} e/angstrom^2")
print(f"Energy per area, true field: {energy_true:.4e} eV/angstrom^2")
print(f"Energy per area, uniform trial: {energy_trial:.4e} eV/angstrom^2")
print(f"Arithmetic mean / true value: {ratio_formula:.4f} (no unit)")
print(f"Overestimate: {100 * (ratio_formula - 1):.1f} percent")
print("finished without a failed check")
```

Running it gives:

```
Relative permittivity, layer 1: 9 (no unit)
Relative permittivity, layer 2: 25 (no unit)
Thickness of each layer: 50 angstrom
Total thickness: 100 angstrom
Total drop for a unit charge: 1.000 eV
Normal permittivity, formula: 13.2353 (no unit)
Normal permittivity, charge sheets: 13.2353 (no unit)
Normal permittivity, energy grid: 13.2353 (no unit)
Number of bilayers in repeated stack: 10 (no unit)
Normal permittivity, repeated stack: 13.2353 (no unit)
In-plane permittivity, energy grid: 17.0000 (no unit)
Uniform-field trial, normal: 17.0000 (no unit)
Mean field: 0.010000 eV/angstrom
Field in layer 1: 0.014706 eV/angstrom
Field in layer 2: 0.005294 eV/angstrom
Drop across layer 1: 0.7353 eV
Drop across layer 2: 0.2647 eV
Plate charge: 7.3143e-04 e/angstrom^2
Plate charge, converted: 1.1719 microC/cm^2
Plate charge if 17 were used: 9.3948e-04 e/angstrom^2
Interface bound charge: -5.2013e-05 e/angstrom^2
Energy per area, true field: 3.6571e-04 eV/angstrom^2
Energy per area, uniform trial: 4.6974e-04 eV/angstrom^2
Arithmetic mean / true value: 1.2844 (no unit)
Overestimate: 28.4 percent
finished without a failed check
```
